\section*{All-orders quantisation of the quartic double well}

\subsection*{Statement}

Let the Hamiltonian
\begin{equation}\label{H}
H=-\frac g2\frac{d^2}{dz^2}+\frac{s^2}{2g},\qquad s=\frac14-z^2,\qquad g>0,
\end{equation}
act on the real line. Its minima lie at $z=\pm1/2$, the unit of energy is the quantum of small oscillations about them, and the barrier has height $1/(32g)$. The parity of a level is $\epsilon=+1$ (even) or $\epsilon=-1$ (odd). All expansions are for $g\to0$ with the energy $E$ of order one. They are treated as formal series in $g$, $\ln g$ and $e^{-1/(6g)}$, without an assumption of convergence, and subdominant exponentials are kept when solutions are matched.

\textbf{Quantisation condition.} The levels obey
\begin{equation}\label{QC}
\frac{1}{\sqrt{2\pi}}\,\Gamma\!\left(\frac12-B\right)\left(-\frac2g\right)^{B}e^{-A/2}=i\eta\epsilon ,
\end{equation}
where $\eta=\pm1$ names the branch, $(-2/g)^B=(2/g)^Be^{i\pi\eta B}$, and
\begin{equation}\label{B}
B=E+g\left(3E^2+\frac14\right)+g^2\left(35E^3+\frac{25}{4}E\right)+O(g^3),
\end{equation}
\begin{equation}\label{A}
A=\frac1{3g}+g\left(17B^2+\frac{19}{12}\right)+O(g^2).
\end{equation}
To the order shown, $B$ may be replaced by $E$ in \eqref{A}.

\textbf{Perturbative--nonperturbative relation.} With $E$ and $A$ regarded as functions of $B$ and $g$, at every order in $g$
\begin{equation}\label{PNP}
\left(\frac{\partial E}{\partial B}\right)_{g}=-3g\left[2B+g\left(\frac{\partial A}{\partial g}\right)_{B}\right].
\end{equation}
The perturbative function $E(B,g)$ therefore determines $A$ and, through \eqref{QC}, all multi-instanton terms.

\textbf{Ground splitting.} The one-instanton part of the splitting of the lowest doublet is
\begin{equation}\label{D0}
\Delta_0=\frac{2}{\sqrt{\pi g}}\,e^{-1/(6g)}\left[1-\frac{71}{12}g+O(g^2)\right].
\end{equation}

Problems 1 to 6 prove these statements, and Problem 7 applies them to ring puckering. A prime means $d/dz$. The distance from the left minimum is $y=z+1/2$, so that $s=y(1-y)$. The symbol $\mathrm{Res}$ denotes the residue at $z=-1/2$, taken order by order in $g$.

\subsection*{Problem 1. The instanton}

Show that the least imaginary-time action of a path from $z=-1/2$ to $z=1/2$ is $1/(6g)$, and find the path.

\textbf{Solution.} A path $z(\tau)$ enters the imaginary-time propagator of \eqref{H} with weight $e^{-I}$. Completing the square in the action gives
\begin{equation}
I=\int\frac{\dot z^2+s^2}{2g}\,d\tau=\int\frac{(\dot z-s)^2}{2g}\,d\tau+\frac1g\int_{-1/2}^{1/2}s\,dz\ \ge\ \frac1{6g}.
\end{equation}
Equality holds when $\dot z=s$, that is for the instanton $z=\frac12\tanh[(\tau-\tau_0)/2]$ with any centre $\tau_0$. A term that carries the factor $e^{-n/(6g)}$ is accordingly called an $n$-instanton term.

\subsection*{Problem 2. The perturbative function}

Write the Schr\"odinger equation as $\psi''=Q\psi$ with $Q=s^2/g^2-2E/g$. Construct the WKB solutions
\begin{equation}
\psi_\pm=p^{-1/2}e^{\pm S},\qquad S(z)=\int_0^z p\,dz,
\end{equation}
under the barrier, and define $B=-\mathrm{Res}\,p$. Derive \eqref{B}, find the form of $S$, and show that
\begin{equation}\label{resp}
\mathrm{Res}\,\frac1p=g\,\frac{\partial B}{\partial E}.
\end{equation}

\textbf{Solution.} Substitution of $\psi_\pm$ gives
\begin{equation}\label{peq}
p^2=Q+\frac{p''}{2p}-\frac{3p'^2}{4p^2}.
\end{equation}
Insert $p=s/g+p_0+gp_1+g^2p_2+\dots$. Each order fixes $2sp_k$ in terms of the lower coefficients. Since $s'^2=1-4s$ and $s''=-2$, induction shows that every $p_k$ is a polynomial in $1/s$ without constant term. The first three are
\begin{equation}
p_0=-\frac Es,\qquad
p_1=\frac1{s^2}-\frac{4E^2+3}{8s^3},\qquad
p_2=\frac{8E}{s^4}-\frac{4E^3+19E}{8s^5}.
\end{equation}
The binomial series of $(1-y)^{-k}$ gives $\mathrm{Res}\,s^{-k}=\binom{2k-2}{k-1}$, which equals $1,2,6,20,70$ for $k=1,\dots,5$. The residues of $p_0$, $p_1$ and $p_2$ are therefore $-E$, $-(3E^2+1/4)$ and $-(35E^3+25E/4)$. This is \eqref{B}, and its inverse is
\begin{equation}\label{E}
E(B,g)=B-g\left(3B^2+\frac14\right)-g^2\left(17B^3+\frac{19}{4}B\right)+O(g^3).
\end{equation}

The function $p-s/g+B/s$ has no residue at $z=-1/2$. Being even, it has none at $z=1/2$ either, and it falls off at least as $z^{-2}$. Hence
\begin{equation}\label{S}
S=\frac1g\left(\frac z4-\frac{z^3}{3}\right)-B\ln\frac{y}{1-y}+R(z).
\end{equation}
Here $R$ starts at order $g$, and each of its coefficients is an odd rational function that has its poles at $z=\pm1/2$ and is $O(z^{-1})$ at infinity.

To prove \eqref{resp}, use the logarithmic derivative $r=\psi_+'/\psi_+=p-p'/(2p)$, which obeys $r'+r^2=Q$. Differentiate this equation with respect to $E$ and divide by $p$:
\begin{equation}
\left(\frac{\partial_Er}{p}\right)'+2\,\partial_Er=-\frac{2}{gp},\qquad
\partial_Er=\partial_Ep-\left(\frac{\partial_Ep}{2p}\right)'.
\end{equation}
The derivative of a rational function has no residue. Thus $\mathrm{Res}\,\partial_Ep=-g^{-1}\mathrm{Res}(1/p)$, which is \eqref{resp}.

\subsection*{Problem 3. The nonperturbative function}

Find a change of variable $w(z)$, regular at the left minimum, that turns the Schr\"odinger equation into Weber's equation
\begin{equation}\label{Weber}
\frac{d^2f}{dw^2}=\left(\frac{w^2}{4}-b\right)f .
\end{equation}
Show that $b=B$ and that the WKB phase $\sigma(w)$ of this equation satisfies
\begin{equation}\label{match}
\sigma(w(z))=S(z)+\theta,\qquad \theta=\frac A4-\frac B2\ln\frac2g ,
\end{equation}
where $A=1/(3g)+O(g)$ is independent of $z$. Equation \eqref{match} defines $A$.

\textbf{Solution.} Put $\psi=w'^{-1/2}f(w)$ and $w=\sqrt{2/g}\;u(z)$. The two equations agree if
\begin{equation}
s^2-2gE=u'^2\,(u^2-2gb)-\frac{g^2}{2}\left(\frac{u'''}{u'}-\frac{3u''^2}{2u'^2}\right).
\end{equation}
Expand $u=u_0+gu_1+\dots$ and $b=b_0+gb_1+\dots$. The lowest order is solved by $u_0u_0'=s$, with
\begin{equation}
u_0=y\sqrt{1-2y/3}.
\end{equation}
This function is regular and has a positive derivative for $y<1$, with $u_0'=1$ at $y=0$. The order $g^k$, $k\ge1$, has the form
\begin{equation}
2s\,(u_0u_k)'=2b_{k-1}u_0'^2+F_k ,
\end{equation}
where $F_k$ is built from $E$ and the lower coefficients and is regular for $y<1$. One value of $b_{k-1}$ makes the right side vanish at $y=0$. With that value, divide by $2s$, integrate from $y=0$ and divide by $u_0$. The resulting $u_k$ is regular for $y<1$, which completes the induction.

Equation \eqref{Weber} has the formal solutions $(d\sigma/dw)^{-1/2}e^{\pm\sigma}$ with
\begin{equation}
\sigma(w)=\frac{w^2}{4}-b\ln w+\sum_{k\ge1}c_k(b)\,w^{-2k},
\end{equation}
where the additive constant is chosen to be zero. For $0<y<1$ the quantity $w^{-2}$ is of order $g$, so $d\sigma(w(z))/dz$ is a series in $g$. It obeys \eqref{peq} and starts with $s/g$. The recursion of Problem 2 has a unique solution, so this series is $p$, and $\sigma-S$ is a constant $\theta$.

Every term of $\sigma(w(z))$ is meromorphic at $y=0$ except $-b\ln u_0$. Hence $\mathrm{Res}\,p=-b$, that is $b=B$. The first orders of the phase are
\begin{equation}
\sigma=\frac{u_0^2}{2g}+u_0u_1-B\ln u_0-\frac B2\ln\frac2g+O(g).
\end{equation}
Subtract \eqref{S} and let $y\to0$ in each coefficient. The order $1/g$ leaves $1/(12g)$. At order $g^0$ both $u_0u_1$ and $\ln(u_0/y)$ tend to zero, and the term in $\ln(2/g)$ remains. Therefore $A=1/(3g)+O(g)$, with no term of order $g^0$. Its leading term is twice the instanton action.

\subsection*{Problem 4. The quantisation condition}

Derive \eqref{QC} from decay at $z\to-\infty$ and definite parity.

\textbf{Solution.} As $z\to-\infty$, $u_0\to-\infty$. The decaying solution of \eqref{Weber} is then the parabolic cylinder function $D_\nu(-w)$ with $\nu=B-1/2$. Under the barrier $w$ is large and positive. Writing $-w=we^{i\pi\eta}$, the standard large-argument expansion of $D_\nu$ reads
\begin{equation}
D_\nu(-w)\sim e^{i\pi\eta\nu}\,w^{\nu}e^{-w^2/4}\,(1+\dots)
+\frac{\sqrt{2\pi}}{\Gamma(-\nu)}\,w^{-\nu-1}e^{w^2/4}\,(1+\dots),
\end{equation}
where the dots are series in $w^{-2}$. The two values of $\eta$ correspond to reaching the negative axis through the upper or the lower half-plane.

Apart from their constant coefficients, the two terms are the formal solutions $(2\,d\sigma/dw)^{-1/2}e^{\mp\sigma}$, as comparison of the leading powers shows. With \eqref{match},
\begin{equation}
\psi\propto p^{-1/2}\left[e^{i\pi\eta\nu}e^{-\theta}\,e^{-S}+\frac{\sqrt{2\pi}}{\Gamma(-\nu)}\,e^{\theta}\,e^{S}\right].
\end{equation}
Since $p$ is even and $S$ is odd, $\psi$ has parity $\epsilon$ when the coefficient of $e^{-S}$ is $\epsilon$ times that of $e^{S}$. Such a solution decays on the right as well. The condition is
\begin{equation}
\frac{\Gamma(-\nu)}{\sqrt{2\pi}}\,e^{i\pi\eta\nu}e^{-2\theta}=\epsilon .
\end{equation}
Insert $e^{-2\theta}=(2/g)^Be^{-A/2}$ and multiply by $e^{i\pi\eta/2}=i\eta$. The result is \eqref{QC}.

\subsection*{Problem 5. The relation between the two functions}

Prove \eqref{PNP} to all orders, and use it to obtain \eqref{A}.

\textbf{Solution.} In this solution $\partial_g$ is taken at fixed $B$ and $z$, so that $\sigma$ depends on $g$ through $w$ alone. Differentiate \eqref{match} with respect to $g$ and divide by $p=w'\,d\sigma/dw$:
\begin{equation}
\frac{\partial_gw}{w'}=\frac{\partial_gS}{p}+\frac{\partial_g\theta}{p}.
\end{equation}
By Problem 3 the left side is regular at $z=-1/2$ in every order. The residues on the right must cancel, and \eqref{resp} gives
\begin{equation}\label{cancel}
\mathrm{Res}\,\frac{\partial_gS}{p}+g\,\frac{\partial B}{\partial E}\,\partial_g\theta=0 .
\end{equation}

At fixed $B$ the logarithm in \eqref{S} drops out of $\partial_gS$. In every order, $\partial_gS/p$ is therefore an odd rational function whose finite poles lie at $z=\pm1/2$. At large $z$ we have $R=O(z^{-1})$ and $1/p=g/s+O(z^{-6})$, so that
\begin{equation}
\frac{\partial_gS}{p}=-\frac{1}{gs}\left(\frac z4-\frac{z^3}{3}\right)+O(z^{-3})
=-\frac{z}{3g}+\frac{1}{6gz}+O(z^{-3}).
\end{equation}
The sum of the finite residues of a rational function is the coefficient of $1/z$ at infinity, here $1/(6g)$, with no contribution from higher orders in $g$. An odd function has equal residues at opposite points, so each residue is $1/(12g)$. Equation \eqref{cancel} becomes
\begin{equation}
\frac{\partial E}{\partial B}=-12g^2\,\partial_g\theta,\qquad
\partial_g\theta=\frac14\,\partial_gA+\frac{B}{2g},
\end{equation}
which is \eqref{PNP}.

From \eqref{E},
\begin{equation}\label{EB}
\frac{\partial E}{\partial B}=1-6gB-g^2\left(51B^2+\frac{19}{4}\right)+O(g^3).
\end{equation}
The term $-6gB$ cancels in \eqref{PNP}, which leaves
\begin{equation}
\partial_gA=-\frac1{3g^2}+17B^2+\frac{19}{12}+O(g).
\end{equation}
The constant of integration is the $g^0$ term of $A$, which vanishes by Problem 3. This proves \eqref{A}. In the same way the order $g^{k+1}$ of $E(B,g)$ fixes the order $g^k$ of $A$ for every $k\ge1$.

\subsection*{Problem 6. All multi-instanton terms}

Solve \eqref{QC} near $B_N=N+1/2$, $N=0,1,2,\dots$. Give the $n$-instanton term of the energy in closed form, and derive \eqref{D0}.

\textbf{Solution.} Put $B=B_N+\delta$ and define
\begin{equation}
X(B)=\frac{(2/g)^B\,e^{-A(B,g)/2}}{\sqrt{2\pi}\;\Gamma(B+1/2)} .
\end{equation}
The reflection formula gives $\Gamma(-N-\delta)=-(-1)^N\pi/[\sin(\pi\delta)\,\Gamma(N+1+\delta)]$, and $e^{i\pi\eta B}=i\eta(-1)^Ne^{i\pi\eta\delta}$. Condition \eqref{QC} thus takes the form
\begin{equation}
\delta=-\epsilon\,\Phi(\delta),\qquad
\Phi(\delta)=X(B_N+\delta)\,\frac{\pi\delta\;e^{i\pi\eta\delta}}{\sin\pi\delta}.
\end{equation}
The function $\Phi$ is regular and nonzero at $\delta=0$, so the Lagrange inversion theorem applies. With the abbreviation $E_B=\partial E/\partial B$ it yields
\begin{equation}\label{all}
E_{N,\epsilon}=E(B_N,g)+\sum_{n\ge1}\frac{(-\epsilon)^n}{n!}
\left[\frac{d^{\,n-1}}{d\delta^{\,n-1}}\Big(E_B(B_N+\delta,g)\,\Phi(\delta)^n\Big)\right]_{\delta=0}.
\end{equation}
The first term is the perturbation series, common to both parities. The $n$th term of the sum carries $e^{-n/(6g)}$ and is the $n$-instanton term. Each derivative can bring down one factor $\ln(2/g)$, so this term is a polynomial of degree $n-1$ in that logarithm. The first two terms, evaluated at $B=B_N$, are
\begin{equation}
E^{(1)}=-\epsilon\,E_BX,\qquad
E^{(2)}=\frac12\frac{\partial}{\partial B}\left(E_BX^2\right)+i\pi\eta\,E_BX^2 .
\end{equation}
For $N=0$, with Euler's constant $\gamma$ and $d\ln\Gamma(x)/dx=-\gamma$ at $x=1$,
\begin{equation}\label{two}
E^{(2)}=\frac{e^{-1/(3g)}}{\pi g}\left[\ln\frac2g+\gamma+i\pi\eta+O(g\ln g)\right].
\end{equation}
The spectrum of $H$ is real. Any summation of \eqref{all} that represents the levels must therefore cancel this imaginary part against the sums it assigns to the other terms.

Terms with even $n$ do not depend on $\epsilon$ and drop out of the splitting $E_{N,-}-E_{N,+}$. Up to three-instanton terms the splitting is $\Delta_N=2E_BX$, which is independent of $\eta$. By \eqref{A} and \eqref{EB}, its relative correction of order $g$ is $-g(6B_N+17B_N^2/2+19/24)$. Hence
\begin{equation}\label{DN}
\Delta_N=\frac{2}{\sqrt{2\pi}\,N!}\left(\frac2g\right)^{N+1/2}e^{-1/(6g)}
\left[1-g\left(\frac{17}{2}N^2+\frac{29}{2}N+\frac{71}{12}\right)+O(g^2)\right].
\end{equation}
For $N=0$ the factor $E_B$ contributes $-3g$ and the factor $e^{-A/2}$ contributes $-35g/12$. Their sum is $-71g/12$, which proves \eqref{D0}.

\subsection*{Problem 7. A quartic model of cyclobutane puckering}

Let $q$ be the signed distance between the two diagonals of the four-membered carbon ring, so that $q=0$ is the planar ring. Model the puckering as a single coordinate with constant effective mass $\mu$:
\begin{equation}
H_{\rm ring}=-\frac{\hbar^2}{2\mu}\frac{d^2}{dq^2}+V_0\left(1-\frac{q^2}{q_0^2}\right)^2 .
\end{equation}
Take the assumed model parameters $V_0/(hc)=500$~cm$^{-1}$, $q_0=0.3$~\AA{} and $\mu=30$~amu. Find the two lowest doublets and the inversion time of this model, and compare the levels with a numerical diagonalisation.

\textbf{Solution.} Put $q=2q_0z$. The potential becomes $16V_0s^2$ and the kinetic term becomes $-\hbar^2(8\mu q_0^2)^{-1}d^2/dz^2$. Then $H_{\rm ring}=\hbar\omega H$, with $H$ from \eqref{H} and
\begin{equation}
\omega=\sqrt{\frac{8V_0}{\mu q_0^2}},\qquad
g=\frac{\hbar\omega}{32V_0}=\frac{\hbar}{4\mu q_0^2\,\omega}.
\end{equation}
The assumed parameters give $\hbar\omega/(hc)=223.5$~cm$^{-1}$ and $g=0.0140$. The instanton action is $1/(6g)=11.93$. The centres of the doublets follow from \eqref{E} at $B=1/2$ and $B=3/2$, and the splittings follow from \eqref{DN}. The bracket in \eqref{DN} is $1-71g/12=0.917$ for $N=0$ and $1-347g/12=0.596$ for $N=1$.

For the diagonalisation, represent \eqref{H} in the basis of sinc functions centred on 60 points $z_j$, placed symmetrically about $z=0$ with spacing $a=0.04$. The potential is taken diagonal, with entries $s(z_j)^2/(2g)$. The kinetic matrix has the diagonal entries $g\pi^2/(6a^2)$ and the off-diagonal entries $g(-1)^{j-k}/[a^2(j-k)^2]$. The table lists energies divided by $hc$, in cm$^{-1}$, with the centres measured from the potential minimum.

\begin{center}
\begin{tabular}{lcc}
\hline
 & $N=0$ & $N=1$\\
\hline
Centre, through order $g^2$ & 108.4 & 310.6\\
Centre, diagonalisation & 108.4 & 309.3\\
Splitting, leading order & 0.01404 & 2.010\\
Splitting, with the order-$g$ correction & 0.01288 & 1.198\\
Splitting, diagonalisation & 0.01280 & 1.186\\
\hline
\end{tabular}
\end{center}

Both doublets lie below the barrier. The leading-order ground splitting exceeds the numerical one by 9.6\,\%, and the factor $1-71g/12$ reduces the deviation to 0.57\,\%. For $N=1$ the correction reduces the deviation from 69\,\% to 1.0\,\%.

The real part of the leading two-instanton term \eqref{two}, multiplied by $\hbar\omega/h$, is 37~kHz. It is the same for both members of the ground doublet and leaves their splitting unchanged.

The normalised sum of the even and odd ground-doublet states is concentrated in one puckered form. It evolves into its mirror image when the relative phase of the two states has advanced by $\pi$. With \eqref{D0}, the inversion time of the model is
\begin{equation}
t_{\rm inv}=\frac{\pi}{\omega\,\Delta_0}=1.30\ \mathrm{ns}.
\end{equation}